# Compressive Film Stress Supported by a Tenfold Adatom Supersaturation: a program that tests the result

```python
"""
Result under test: adatoms with density ratio S = c/c_eq can drive a film
on a rigid substrate to the stress  sigma = -k_B T ln(S) / Omega.
T: temperature; Omega: volume per atom; tension is positive.
The limit assumes dilute adatoms whose energy does not depend on film strain,
free exchange with grain boundaries, and uniform stress in each grain.
Internal units: eV, nm, K; stress in eV/nm^3, converted for printing.
Material parameters are rough values typical of a coinage-metal film.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

k_B = const.k / const.e
MPA = const.e * 1e27 / 1e6          # MPa in one eV/nm^3
GPA = MPA / 1000.0                  # GPa in one eV/nm^3

temperature = 300.0
ratio = 10.0
omega = 0.017
young = 80.0 / GPA
poisson = 0.37
grain = 50.0
thickness = 100.0
formation_energy = 0.5              # adatom formation energy, eV
surface_stress = 6.0                # eV/nm^2
boundary_gain = 10.0                # two surfaces minus boundary, eV/nm^2
warming = 10.0

kT = k_B * temperature
biaxial = young / (1 - poisson)
shear = young / (2 * (1 + poisson))


def limiting_stress(s, temp=temperature):
    return -k_B * temp * math.log(s) / omega


# Adatom chemical potential from exact counting of site occupations.
sites = 10**6


def counted_mu(number):
    upper = math.log(math.comb(sites, number + 1))
    lower = math.log(math.comb(sites, number - 1))
    return -(upper - lower) / 2     # in units of k_B T


n_eq, n_high = 1000, 10000
counted_rise = counted_mu(n_high) - counted_mu(n_eq)
theta_low, theta_high = n_eq / sites, n_high / sites
lattice_rise = math.log(theta_high / (1 - theta_high)) \
    - math.log(theta_low / (1 - theta_low))
# The finite adatom number leaves an error of order 1/(2*n_eq).
assert abs(counted_rise - lattice_rise) < 1e-3
# At one percent coverage the dilute law is good to about one percent.
assert abs(counted_rise / math.log(n_high / n_eq) - 1) < 0.01


# One atomic layer, nx by ny atoms, squeezed into a fixed square.
spacing = omega ** (1 / 3)


def energy_density(ex, ey, stiffness=1.0):
    factor = stiffness * young / (2 * (1 - poisson**2))
    return factor * (ex**2 + ey**2 + 2 * poisson * ex * ey)


def film_energy(nx, ny, stiffness=1.0):
    ex = grain / (nx * spacing) - 1
    ey = grain / (ny * spacing) - 1
    return nx * ny * omega * energy_density(ex, ey, stiffness)


def measured_stress(strain, stiffness=1.0):
    d = 1e-5
    return (energy_density(strain + d, strain, stiffness)
            - energy_density(strain - d, strain, stiffness)) / (2 * d)


# Cost of inserting atoms along one direction equals -stress*volume.
for strain in (-0.01, -0.004, 0.006):
    n = grain / (spacing * (1 + strain))
    d = 1e-3
    cost = (film_energy(n + d, n) - film_energy(n - d, n)) / (2 * d * n)
    assert math.isclose(cost, -measured_stress(strain) * omega,
                        rel_tol=1e-4)

# Free-energy minimum gives the stress limit, whatever the stiffness.
n_free = grain / spacing
inserted = {}
for s in (2.0, 10.0, 50.0):
    for stiffness in (1.0, 2.0):
        def free_energy(n):
            return film_energy(n, n, stiffness) - n * n * kT * math.log(s)
        best = minimize_scalar(free_energy,
                               bounds=(0.98 * n_free, 1.03 * n_free),
                               method="bounded", options={"xatol": 1e-8})
        strain = grain / (best.x * spacing) - 1
        stress = measured_stress(strain, stiffness)
        assert math.isclose(stress, limiting_stress(s), rel_tol=1e-3)
        inserted[s, stiffness] = best.x**2 - n_free**2
# A stiffer film takes fewer atoms to reach the same stress.
assert abs(inserted[10.0, 1.0] / inserted[10.0, 2.0] - 2) < 0.02

sigma = limiting_stress(ratio)
compression = -sigma

# Same stress by way of atomic units.
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
stress_au = (const.k * temperature / hartree) * math.log(ratio) \
    / (omega * 1e-27 / bohr**3)
assert math.isclose(stress_au * hartree / bohr**3 / 1e6,
                    compression * MPA, rel_tol=1e-8)
assert abs(compression * MPA - 560) < 5

# Strain and adatom crowding.
film_strain = sigma / biaxial
inserted_width = -film_strain * grain
theta_eq = math.exp(-formation_energy / kT)
theta = ratio * theta_eq
exclusion = kT * (math.log1p(-theta_eq) - math.log1p(-theta)) / omega

# Warming at fixed adatom density.
hot = temperature + warming
hot_ratio = theta / math.exp(-formation_energy / (k_B * hot))
hot_compression = -limiting_stress(hot_ratio, hot)
slope_change = k_B * warming * math.log(theta) / omega
assert math.isclose(hot_compression - compression, slope_change,
                    rel_tol=1e-8)

# Surface stress and the energy ceiling on coalescence tension.
surface_part = surface_stress / thickness
coalescence = math.sqrt(2 * boundary_gain * biaxial / grain)
closing_strain = brentq(lambda e: energy_density(e, e)
                        - 2 * boundary_gain / grain, 1e-6, 0.5)
assert math.isclose(measured_stress(closing_strain), coalescence,
                    rel_tol=1e-6)

# Threading dislocation in a (111) fcc film with grains much wider than
# the thickness, on a substrate with the film's elastic constants.
# Segments left on grain walls are omitted; in 50 nm grains they would
# raise the flow stress above the adatom limit.
film_normal = np.array([1, 1, 1]) / math.sqrt(3)
slip_normal = np.array([-1, 1, 1]) / math.sqrt(3)
slip_direction = np.array([1, 1, 0]) / math.sqrt(2)
unit_stress = np.eye(3) - np.outer(film_normal, film_normal)
schmid = abs(slip_direction @ unit_stress @ slip_normal)
cos_phi = abs(slip_normal @ film_normal)
cos_lambda = abs(slip_direction @ film_normal)
assert math.isclose(schmid, cos_phi * cos_lambda, rel_tol=1e-12)
sin_phi = math.sqrt(1 - cos_phi**2)
burgers = (math.sqrt(2) * omega) ** (1 / 3)


def line_energy(h):
    return shear * burgers**2 * math.log(h / burgers) \
        / (4 * math.pi * (1 - poisson))


def field_energy_density(angle, r):
    d = shear * burgers / (2 * math.pi * (1 - poisson))
    normal = -d * math.sin(angle) / r
    tangent = d * math.cos(angle) / r
    return ((1 - poisson) * 2 * normal**2 - 2 * poisson * normal**2
            + 2 * tangent**2) / (4 * shear)


def ring_energy(r):
    return r * quad(field_energy_density, 0, 2 * math.pi, args=(r,))[0]


stored = quad(ring_energy, burgers, thickness, limit=200)[0]
assert math.isclose(stored, line_energy(thickness), rel_tol=1e-6)


def flow_stress(h):
    return line_energy(h) * sin_phi / (schmid * burgers * h)


flow = flow_stress(thickness)
flow_ratio = math.exp(flow * omega / kT)
holding_thickness = brentq(lambda h: flow_stress(h) - compression,
                           5.0, 1000.0)

print("INPUTS (material values are rough)")
print(f"temperature = {temperature:.0f} K")
print(f"adatom density ratio S = {ratio:.0f} (no unit)")
print(f"atomic volume = {omega:.3f} nm^3")
print(f"Young modulus = {young * GPA:.0f} GPa")
print(f"Poisson ratio = {poisson:.2f} (no unit)")
print(f"grain size = {grain:.0f} nm")
print(f"film thickness = {thickness:.0f} nm")
print(f"adatom formation energy = {formation_energy:.1f} eV")
print(f"surface stress = {surface_stress:.0f} eV/nm^2")
print(f"boundary energy gain = {boundary_gain:.0f} eV/nm^2")
print("MAIN RESULT")
print(f"thermal energy k_B T = {kT:.6f} eV")
print(f"ln S = {math.log(ratio):.6f} (no unit)")
print(f"chemical potential rise = {kT * math.log(ratio):.6f} eV")
print(f"1 eV/nm^3 = {MPA:.3f} MPa")
print(f"limiting compression = {compression:.4f} eV/nm^3")
print(f"limiting compression = {compression * MPA:.1f} MPa")
print(f"compression if S - 1 = 10: "
      f"{-limiting_stress(11.0) * MPA:.1f} MPa")
print("TESTS OF THE STEPS")
print(f"counted rise, 0.1% to 1% coverage = {counted_rise:.4f} k_B T")
print(f"lattice-gas formula, same case = {lattice_rise:.4f} k_B T")
print(f"atoms inserted per layer of grain = "
      f"{inserted[10.0, 1.0]:.1f} (no unit)")
print(f"same, stiffness doubled = {inserted[10.0, 2.0]:.1f} (no unit)")
print("NEGLECTED EFFECTS")
print(f"biaxial modulus = {biaxial * GPA:.1f} GPa")
print(f"elastic strain = {100 * film_strain:.3f} %")
print(f"inserted width per grain = {inserted_width:.3f} nm")
print(f"equilibrium adatom coverage = {theta_eq:.2e} (no unit)")
print(f"site-exclusion stress = {exclusion * MPA:.1e} MPa")
print(f"warming at fixed adatom density = {warming:.0f} K")
print(f"S after warming = {hot_ratio:.2f} (no unit)")
print(f"compression after warming = {hot_compression * MPA:.0f} MPa")
print(f"surface stress / thickness = {surface_part * MPA:.1f} MPa")
print(f"coalescence tension ceiling = {coalescence * MPA:.0f} MPa")
print(f"shear modulus = {shear * GPA:.1f} GPa")
print(f"Burgers vector length = {burgers:.4f} nm")
print(f"resolved shear factor = {schmid:.4f} (no unit)")
print(f"dislocation flow stress, wide grains = {flow * MPA:.0f} MPa")
print(f"S that reaches wide-grain flow stress = {flow_ratio:.2f} (no unit)")
print(f"thickness where wide-grain flow stress equals limit = "
      f"{holding_thickness:.1f} nm")
print("verified")
```

It prints:

```
INPUTS (material values are rough)
temperature = 300 K
adatom density ratio S = 10 (no unit)
atomic volume = 0.017 nm^3
Young modulus = 80 GPa
Poisson ratio = 0.37 (no unit)
grain size = 50 nm
film thickness = 100 nm
adatom formation energy = 0.5 eV
surface stress = 6 eV/nm^2
boundary energy gain = 10 eV/nm^2
MAIN RESULT
thermal energy k_B T = 0.025852 eV
ln S = 2.302585 (no unit)
chemical potential rise = 0.059526 eV
1 eV/nm^3 = 160.218 MPa
limiting compression = 3.5016 eV/nm^3
limiting compression = 561.0 MPa
compression if S - 1 = 10: 584.2 MPa
TESTS OF THE STEPS
counted rise, 0.1% to 1% coverage = 2.3112 k_B T
lattice-gas formula, same case = 2.3116 k_B T
atoms inserted per layer of grain = 336.3 (no unit)
same, stiffness doubled = 167.6 (no unit)
NEGLECTED EFFECTS
biaxial modulus = 127.0 GPa
elastic strain = -0.442 %
inserted width per grain = 0.221 nm
equilibrium adatom coverage = 3.98e-09 (no unit)
site-exclusion stress = 8.7e-06 MPa
warming at fixed adatom density = 10 K
S after warming = 5.36 (no unit)
compression after warming = 423 MPa
surface stress / thickness = 9.6 MPa
coalescence tension ceiling = 2853 MPa
shear modulus = 29.2 GPa
Burgers vector length = 0.2886 nm
resolved shear factor = 0.2722 (no unit)
dislocation flow stress, wide grains = 216 MPa
S that reaches wide-grain flow stress = 2.42 (no unit)
thickness where wide-grain flow stress equals limit = 30.7 nm
verified
```
